\section{Response of the longitudinal cone in magnesium to its elastic constants}

\subsection{The question}

Consider a homogeneous crystal described by linear elasticity without piezoelectric coupling. A long acoustic wave with unit normal $\mathbf n$, polarization $\mathbf e$ and phase speed $v$ satisfies
\begin{equation}
\Gamma_{ik}e_k=\rho v^2 e_i ,\qquad \Gamma_{ik}=C_{ijkl}\,n_j n_l ,
\label{eq:christoffel}
\end{equation}
where $\rho$ is the mass density and repeated indices are summed. A longitudinal normal is an axis along which $\mathbf e=\mathbf n$ solves this equation; $\mathbf n$ and $-\mathbf n$ count as one axis. In hexagonal magnesium some of these axes form a cone about the $c$ axis.

One elastic constant is now raised by 1\% while the other independent constants stay fixed. Which way does the cone move, and how far? Does it survive when $C_{44}$ is changed by a larger amount? The altered crystals are models: their constants are imposed, and the answers describe the models.

\subsection{The result to be used}

Define the quartic form
\begin{equation}
F(\mathbf n)=C_{ijkl}\,n_i n_j n_k n_l .
\label{eq:quartic}
\end{equation}
The symmetries of $C_{ijkl}$ give $\partial F/\partial n_i=4\,\Gamma_{ik}n_k$. On the unit sphere $F$ is stationary where this gradient is parallel to $\mathbf n$, that is, where $\Gamma_{ik}n_k=\lambda n_i$. The longitudinal normals are therefore the stationary points of $F$ on the sphere. Contracting with $n_i$ gives $\lambda=F$, so the longitudinal wave there has $\rho v^2=F$.

Since $F$ is smooth and even, the Lusternik--Schnirelmann theorem gives at least three antipodal pairs of stationary points. Every crystal covered by the premises thus has at least three longitudinal normals.

For a hexagonal crystal the independent constants are $C_{11}$, $C_{12}$, $C_{13}$, $C_{33}$ and $C_{44}$, with $C_{66}=(C_{11}-C_{12})/2$. Let $\theta$ be the angle between $\mathbf n$ and $c$. Then
\begin{equation}
F=C_{11}\sin^4\theta+C_{33}\cos^4\theta+2(C_{13}+2C_{44})\sin^2\theta\cos^2\theta .
\label{eq:hex}
\end{equation}
The azimuth has dropped out, and so has $C_{12}$, because $2C_{12}+4C_{66}=2C_{11}$. With the abbreviations
\begin{equation}
H=C_{13}+2C_{44},\qquad A=C_{11}-H,\qquad B=C_{33}-H ,
\label{eq:abbr}
\end{equation}
and $(\sin^2\theta+\cos^2\theta)^2=1$, the form becomes
\begin{equation}
F=H+A\sin^4\theta+B\cos^4\theta .
\label{eq:short}
\end{equation}
Its derivative is
\begin{equation}
\frac{dF}{d\theta}=4\sin\theta\cos\theta\,\bigl(A\sin^2\theta-B\cos^2\theta\bigr).
\label{eq:derivative}
\end{equation}
The factor $\sin\theta\cos\theta$ gives the $c$ axis and every direction in the basal plane. The bracket gives a cone between them,
\begin{equation}
\tan^2\theta_0=\frac{B}{A}=\frac{C_{33}-C_{13}-2C_{44}}{C_{11}-C_{13}-2C_{44}} ,
\label{eq:cone}
\end{equation}
provided that $A$ and $B$ are nonzero and have the same sign. On the cone,
\begin{equation}
F(\theta_0)=H+\frac{AB}{A+B},\qquad
\left.\frac{d^2F}{d\theta^2}\right|_{\theta_0}=\frac{8AB}{A+B} .
\label{eq:curvature}
\end{equation}
The cone is a minimum of $F$ in $\theta$ if both differences are positive, and a maximum if both are negative.

\subsection{The unaltered crystal}

The room-temperature constants compiled by D. N. Blaschke are $C_{11}=59.5$, $C_{12}=26.12$, $C_{13}=21.805$, $C_{33}=61.55$ and $C_{44}=16.35$~GPa. They give $A=5.00$~GPa and $B=7.04$~GPa. Both are positive, so the cone exists and is a minimum of $F$. Its half-angle is $\theta_0=49.9^\circ$, and $\rho v^2=57.4$~GPa for the longitudinal wave on it. Because $B>A$, the cone lies beyond $\pi/4$, on the side of the basal plane.

\subsection{Small changes: prediction by reasoning}

\paragraph{Sign.} Raising one constant by a small amount $\varepsilon$ adds $\varepsilon g(\theta)$ to $F$, where $g$ is the factor multiplying that constant in Eq.~\eqref{eq:hex}. The new stationary point satisfies, to first order,
\begin{equation}
\delta\theta=-\,\varepsilon\,\frac{g'(\theta_0)}{F''(\theta_0)} .
\label{eq:push}
\end{equation}
Since $F''(\theta_0)>0$, the minimum moves down the slope of the added term. A positive $\delta\theta$ means motion toward the basal plane.

For $C_{33}$ the added term is proportional to $\cos^4\theta$, which falls with $\theta$. The cone opens toward the basal plane. For $C_{11}$ the term is proportional to $\sin^4\theta$, which rises with $\theta$. The cone closes toward $c$.

For $C_{44}$ and $C_{13}$ the terms are proportional to $\sin^2 2\theta$, which has its peak at $\pi/4$. The minimum is pushed away from this peak. Since it lies beyond $\pi/4$, it moves toward the basal plane. The sign here is set by $B-A=C_{33}-C_{11}$: with $C_{33}<C_{11}$ and both differences still positive, the same change would close the cone.

For $C_{12}$ there is no added term and no motion. The change does alter $C_{66}$, and with it the transverse wave polarized in the basal plane, but not the longitudinal normals.

\paragraph{Order of size.} The angle depends on the ratio of two differences that are small compared with the constants from which they are formed: $A$ is less than one eighth of $C_{11}$, and $B$ is less than one eighth of $C_{33}$. A relative change of $C_{11}$ or $C_{33}$ therefore reaches its difference magnified more than eightfold. The magnification is $C_{11}/A$ in the first case and $C_{33}/B$ in the second. The first is larger, so $C_{11}$ should move the cone most.

Raising $C_{44}$ lowers $A$ and $B$ by equal amounts, and the two effects on the ratio partly cancel. The fraction $(B-A)/B$ of the relative change of $A$ survives, which is less than one third. Since $2C_{44}<C_{11}$ and $C_{11}/A<12$, the surviving magnification is below 4. The constant $C_{44}$ should thus rank behind $C_{33}$. The constant $C_{13}$ acts through the same combination $H$, and $C_{13}<2C_{44}$, so it should rank behind $C_{44}$.

\subsection{Small changes: calculation}

Define the logarithmic sensitivity $S_X=\partial\ln(\tan^2\theta_0)/\partial\ln X$ for each constant $X$. Equation~\eqref{eq:cone} gives
\begin{equation}
\begin{aligned}
S_{11}&=-\frac{C_{11}}{A}, & S_{33}&=\frac{C_{33}}{B},\\
S_{13}&=C_{13}\left(\frac1A-\frac1B\right), & S_{44}&=2C_{44}\left(\frac1A-\frac1B\right),
\end{aligned}
\label{eq:sens}
\end{equation}
and $S_{12}=0$. Differentiating $\ln(\tan^2\theta)$ gives $2\,d\theta/(\sin\theta\cos\theta)$, so a relative change $p$ of $X$ produces the first-order shift
\begin{equation}
\delta\theta=\tfrac14\sin(2\theta_0)\,S_X\,p ,
\label{eq:shift}
\end{equation}
in radians. Table~\ref{tab:small} compares it with the full shift, found by inserting the altered constant into Eq.~\eqref{eq:cone}.

\begin{table}[h]
\caption{Shift of the cone when one constant is raised by 1\%. Positive shifts point toward the basal plane.}
\label{tab:small}
\begin{tabular}{lccc}
\hline
Constant raised & $S_X$ & First-order shift (deg) & Full shift (deg)\\
\hline
$C_{11}$ & $-11.9$ & $-1.68$ & $-1.60$\\
$C_{33}$ & $8.74$ & $1.23$ & $1.18$\\
$C_{44}$ & $1.90$ & $0.269$ & $0.285$\\
$C_{13}$ & $1.27$ & $0.179$ & $0.186$\\
$C_{12}$ & 0 & 0 & 0\\
\hline
\end{tabular}
\end{table}

The signs and the order agree with the prediction. In each nonzero row the first-order shift differs from the full one by less than one tenth of the latter.

The four nonzero sensitivities add up to zero:
\begin{equation}
S_{11}+S_{33}+S_{13}+S_{44}
=\frac{C_{33}-H}{B}-\frac{C_{11}-H}{A}=0 .
\label{eq:sum}
\end{equation}
This answers a further question of response. If all elastic constants are multiplied by one common positive factor, numerator and denominator of Eq.~\eqref{eq:cone} scale together and the cone stays where it is. A softening of the crystal moves the cone if it changes the ratios of the constants that enter Eq.~\eqref{eq:cone} in such a way that $B/A$ changes.

\subsection{The speed on the cone}

Does the longitudinal wave on the cone become faster or slower when $C_{44}$ is raised at fixed density? The added term $\sin^2 2\theta$ is positive everywhere between the $c$ axis and the basal plane. The minimum of $F$ must rise, and the wave becomes faster.

For the size, the motion of the cone can be ignored to first order, because $F$ is stationary there. Hence
\begin{equation}
\frac{dF(\theta_0)}{dC_{44}}=\sin^2 2\theta_0=\frac{4AB}{(A+B)^2} ,
\label{eq:envelope}
\end{equation}
which equals 0.971 for magnesium. Raising $C_{44}$ by 1\% then adds 0.159~GPa to $\rho v^2$. Since $v$ varies as the square root of $\rho v^2$, the speed rises by 0.138\%.

\subsection{Large changes of $C_{44}$}

\paragraph{Reasoning.} Near the $c$ axis $F\simeq C_{33}-2B\theta^2$, and near the basal plane $F\simeq C_{11}-2A\cos^2\theta$. In the unaltered crystal $F$ thus has a maximum in $\theta$ at both ends of the interval from 0 to $\pi/2$, and the cone is the minimum between them. Raising $C_{44}$ lowers $A$ and $B$ together. The smaller one, $A$, changes sign first. The basal plane then becomes a minimum, and the cone must have merged with it. When $B$ has changed sign too, both ends are minima, and a cone must reappear between them as a maximum.

\paragraph{Calculation.} Let $C_{44}$ change by $\delta$. Equation~\eqref{eq:cone} becomes
\begin{equation}
\tan^2\theta_0=\frac{B-2\delta}{A-2\delta} .
\label{eq:large}
\end{equation}
The cone reaches the basal plane at $\delta=A/2$, a rise of $C_{44}$ by 15.3\%. It reappears from the $c$ axis beyond $\delta=B/2$, a rise by 21.5\%. Between these values the right-hand side is negative, and $F$ falls steadily from $C_{33}$ on the axis to $C_{11}$ in the plane. Table~\ref{tab:large} gives one example in each range and one for a lowered $C_{44}$.

\begin{table}[h]
\caption{Cone half-angle after a large change of $C_{44}$ alone.}
\label{tab:large}
\begin{tabular}{lcc}
\hline
Change of $C_{44}$ & $\theta_0$ (deg) & Character of $F$ on the cone\\
\hline
lowered by 10\% & $48.2$ & minimum\\
raised by 10\% & $55.9$ & minimum\\
raised by 18\% & no cone & --\\
raised by 25\% & $30.8$ & maximum\\
\hline
\end{tabular}
\end{table}

Equal steps up and down give unequal shifts: raising $C_{44}$ by 10\% moves the cone by $6.04^\circ$, lowering it by the same amount moves the cone by $-1.73^\circ$. The rise brings the denominator of Eq.~\eqref{eq:large} closer to zero, while the reduction takes it further away.

The line $\pi/4$ is not crossed in either branch. Before the merger, $B-2\delta>A-2\delta>0$ keeps $\tan^2\theta_0$ above 1, however far $C_{44}$ is lowered. After the reappearance, $\tan^2\theta_0=(2\delta-B)/(2\delta-A)$ grows with $\delta$ but stays below 1. To bring the cone to $\pi/4$ by changing one constant, one must make $C_{33}$ equal to $C_{11}$, for instance by lowering $C_{33}$ by 3.33\%.

All altered crystals in the two tables remain elastically stable. The conditions are $C_{44}>0$, $C_{11}>|C_{12}|$ and $(C_{11}+C_{12})C_{33}>2C_{13}^2$, and each altered set satisfies them. In the range without a cone, the $c$ axis and the continuum of axes in the basal plane still supply the three longitudinal normals that the theorem requires.